# Angular distribution of desorption over a sharp barrier in normal energy: a numerical check

```python
# Desorption over a sharp barrier E0 in normal kinetic energy.
# Result under test, flux per solid angle at angle theta from the normal:
#   j = (Z/pi) exp(-e) (e + cos^2)/cos * exp(-e tan^2),  e = E0/kT,
# where Z is the impingement rate of the gas in equilibrium with the surface.
# Energies inside the functions are in units of kT and fluxes in units of Z.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf, ndtr


def flux(theta, e):
    c = np.cos(theta)
    return np.exp(-e - e * np.tan(theta)**2) * (e + c**2) / (np.pi * c)


def cone_fraction(theta, e):
    return 1 - np.cos(theta)**2 * np.exp(-e * np.tan(theta)**2)


def mean_energy(theta, e):
    a = e / np.cos(theta)**2
    return (a**2 + 2 * a + 2) / (a + 1)


cell = 2e-4
energy = (np.arange(400000) + 0.5) * cell      # midpoints from 0 to 80 kT
boltzmann = np.exp(-energy)


def summed_flux(theta, sticking, power=1):
    """Maxwell flux times sticking, summed over total energy."""
    c = np.cos(theta)
    s = sticking(energy * c**2)
    return c / np.pi * np.sum(energy**power * boltzmann * s) * cell


def summed_total(sticking, power=0):
    """Hemispherical flux: sum over normal energy alone."""
    return np.sum(energy**power * boltzmann * sticking(energy)) * cell


def half_angle(profile):
    peak = profile(0.0)
    return brentq(lambda t: profile(t) / peak - 0.5, 0.01, 1.4, xtol=1e-7)


# Example parameters
E0, T = 0.40, 1000.0                       # eV, K
W = 0.15                                   # barrier spread, eV
vib_quantum, vib_lowering = 0.5, 0.3       # eV
hbar_omega = 0.10                          # barrier-top quantum, eV
mass_h2, mass_cu = 2.016, 63.55            # atomic mass units
kT = const.k * T / const.e
e0 = E0 / kT
deg = np.pi / 180

# Closed flux, angular mean energy and normalisation against direct sums
for e in (0.3, 1.0, e0):
    def step(x, e=e):
        return (x > e).astype(float)
    for angle in (0, 20, 40, 60):
        t = angle * deg
        direct = summed_flux(t, step)
        assert abs(direct / flux(t, e) - 1) < 1e-3   # step lies inside a cell
        direct_mean = summed_flux(t, step, 2) / direct
        assert abs(direct_mean / mean_energy(t, e) - 1) < 1e-3
    total = quad(lambda t: 2 * np.pi * np.sin(t) * flux(t, e), 0, np.pi / 2)[0]
    assert abs(total / summed_total(step) - 1) < 1e-3
    assert abs(total / np.exp(-e) - 1) < 1e-6
    overall = quad(lambda t: 2 * np.pi * np.sin(t) * flux(t, e)
                   * mean_energy(t, e), 0, np.pi / 2)[0] / total
    assert abs(overall - (e + 2)) < 1e-5
    for angle in (15, 30, 50):
        part = quad(lambda t: 2 * np.pi * np.sin(t) * flux(t, e),
                    0, angle * deg)[0] / total
        assert abs(part - cone_fraction(angle * deg, e)) < 1e-7

# Local cosine exponent and peaking stronger than a cosine
for e in (0.0, 0.1, 1.0, e0):
    h = 1e-3
    curvature = (np.log(flux(h, e)) - 2 * np.log(flux(0.0, e))
                 + np.log(flux(-h, e))) / h**2
    assert abs(-curvature - (1 + 2 * e**2 / (1 + e))) < 1e-3
    angles = np.linspace(0.02, 1.3, 200)
    ratio = flux(angles, e) / np.cos(angles)
    if e > 0:
        assert np.all(np.diff(ratio) < 0)
    else:
        assert np.ptp(ratio) < 1e-12

# Newtonian trajectories over a smooth barrier, well of depth D at z < 0
D = 1.0
dK = 0.002
start_energy = (np.arange(int((e0 + D + 14) / dK)) + 0.5) * dK


def trajectories(z_start, direction):
    z = np.full(start_energy.size, z_start)
    v = direction * np.sqrt(2 * start_energy)
    dt = 0.005

    def force(z):
        return 2 * z * np.where(z > 0, e0, e0 + D) * np.exp(-z * z)
    f = force(z)
    for _ in range(4000):
        v += 0.5 * dt * f
        z += dt * v
        f = force(z)
        v += 0.5 * dt * f
    return z, v


weight = np.exp(-start_energy) * dK
z_out, v_out = trajectories(-4.0, 1)
escaped = z_out > 0
w_out = weight[escaped] * np.exp(D)        # density in well exceeds gas by exp(D)
normal_out = 0.5 * v_out[escaped]**2
z_in, v_in = trajectories(4.0, -1)
stuck = z_in < 0
w_in = weight[stuck]
normal_in = start_energy[stuck]
assert abs(normal_in.min() - e0) < 2 * dK
assert abs(w_out.sum() / w_in.sum() - 1) < 3e-3
assert abs(w_out.sum() / np.exp(-e0) - 1) < 3e-3
for extra in (0.5, 1.0, 2.0):              # balance holds energy by energy
    above_out = w_out[normal_out > e0 + extra].sum()
    above_in = w_in[normal_in > e0 + extra].sum()
    assert abs(above_out / above_in - 1) < 5e-3
trajectory_cone = {}
for angle in (15, 30, 45):
    tan2 = np.tan(angle * deg)**2
    inside = np.sum(w_out * (1 - np.exp(-normal_out * tan2))) / w_out.sum()
    trajectory_cone[angle] = inside
    assert abs(inside - cone_fraction(angle * deg, e0)) < 2e-3

# Neglected effects
w = W / kT


def spread_sticking(x):
    return 0.5 * (1 + erf((x - e0) / w))


def tunnel_sticking(x):
    return 1 / (1 + np.exp(-2 * np.pi * (x - e0) * kT / hbar_omega))


mass_ratio = mass_h2 / mass_cu
atom_speed = np.sqrt(mass_ratio)           # rms, in units sqrt(kT/m)
threshold_speed = np.sqrt(2 * e0 * (1 + mass_ratio))


def moving_sticking(x):
    """Collision rate and threshold both follow the relative normal speed."""
    v = np.sqrt(2 * x)
    u = (v - threshold_speed) / atom_speed
    return ndtr(u) + atom_speed / v * np.exp(-u * u / 2) / np.sqrt(2 * np.pi)


def vibration_profile(t):
    excited = np.exp(-vib_quantum / kT) * flux(t, e0 - vib_lowering / kT)
    return flux(t, e0) + excited


spread_total = summed_total(spread_sticking)
spread_normal = summed_total(spread_sticking, 1) / spread_total
effective = e0 - w**2 / 2
# small differences remain because normal energy cannot be negative
assert abs(spread_total / np.exp(-e0 + w**2 / 4) - 1) < 0.01
assert abs(spread_normal / (effective + 1) - 1) < 0.02
u = hbar_omega / (2 * kT)
tunnel_total = summed_total(tunnel_sticking)
assert abs(tunnel_total * np.exp(e0) / (u / np.sin(u)) - 1) < 1e-4
moving_total = summed_total(moving_sticking)
assert abs(moving_total * np.exp(e0) / np.sqrt(1 + mass_ratio) - 1) < 1e-3

profiles = {
    "sharp barrier": lambda t: flux(t, e0),
    "barrier spread": lambda t: summed_flux(t, spread_sticking),
    "excited vibration": vibration_profile,
    "tunnelling": lambda t: summed_flux(t, tunnel_sticking),
    "moving Cu atoms": lambda t: summed_flux(t, moving_sticking),
}
totals = {
    "sharp barrier": np.exp(-e0),
    "barrier spread": spread_total,
    "excited vibration": np.exp(-e0) * (1 + np.exp((vib_lowering - vib_quantum) / kT)),
    "tunnelling": tunnel_total,
    "moving Cu atoms": moving_total,
}
halves = {name: half_angle(p) / deg for name, p in profiles.items()}
changes = {name: abs(h - halves["sharp barrier"]) for name, h in halves.items()}
assert max(changes, key=changes.get) == "barrier spread"
assert halves["barrier spread"] > halves["sharp barrier"]

median = brentq(lambda t: cone_fraction(t, e0) - 0.5, 0.01, 1.4) / deg
n_local = 1 + 2 * e0**2 / (1 + e0)
v_min = np.sqrt(2 * E0 * const.e / (mass_h2 * const.atomic_mass))
mean_all = E0 + 2 * kT
print(f"barrier E0 = {E0:.2f} eV, temperature T = {T:.0f} K")
print(f"kT = {kT:.5f} eV, e = E0/kT = {e0:.3f}")
print(f"hemispherical sticking exp(-e) = {np.exp(-e0):.3e}")
print(f"local cosine exponent n = {n_local:.2f}")
print(f"half-intensity angle = {halves['sharp barrier']:.2f} deg (cosine law 60 deg)")
print(f"median angle = {median:.2f} deg (cosine law {brentq(lambda t: cone_fraction(t, 0) - 0.5, 0.01, 1.4) / deg:.2f} deg)")
print(f"fraction within 30 deg = {cone_fraction(30 * deg, e0):.4f}"
      f" (cosine law {cone_fraction(30 * deg, 0):.4f})")
print(f"same fraction from trajectories = {trajectory_cone[30]:.4f}")
print(f"mean energy, all angles = {mean_all:.4f} eV"
      f" = {mean_all * const.e * const.N_A / 1000:.1f} kJ/mol")
print(f"mean energy of thermal gas flux without a barrier 2kT = {2 * kT:.4f} eV")
print(f"mean normal energy = {E0 + kT:.4f} eV, mean parallel energy = {kT:.4f} eV")
print(f"H2 mass = {mass_h2} u, minimum normal speed = {v_min / 1000:.2f} km/s")
print("angle(deg)  j/j(0)  cos  cos^n  mean energy(eV)")
for angle in (0, 10, 20, 30, 45, 60):
    t = angle * deg
    print(f"{angle:3d}  {flux(t, e0) / flux(0.0, e0):.3e}  {np.cos(t):.4f}"
          f"  {np.cos(t)**n_local:.3e}  {mean_energy(t, e0) * kT:.4f}")
print(f"inputs: spread W = {W} eV, barrier-top quantum = {hbar_omega} eV")
print(f"inputs: vibration quantum = {vib_quantum} eV, lowering = {vib_lowering} eV")
print(f"input: Cu mass = {mass_cu} u")
print(f"effective barrier with spread E0-W^2/(2kT) = {effective * kT:.4f} eV")
print(f"mean normal energy with spread = {spread_normal * kT:.4f} eV")
print("model: half angle(deg), j(30)/j(0), j(60)/j(0), total flux/sharp")
for name, p in profiles.items():
    print(f"{name}: {halves[name]:.2f}, {p(30 * deg) / p(0.0):.4f},"
          f" {p(60 * deg) / p(0.0):.2e}, {totals[name] / np.exp(-e0):.3f}")
print("checks complete")
```

It prints:

```
barrier E0 = 0.40 eV, temperature T = 1000 K
kT = 0.08617 eV, e = E0/kT = 4.642
hemispherical sticking exp(-e) = 9.640e-03
local cosine exponent n = 8.64
half-intensity angle = 21.80 deg (cosine law 60 deg)
median angle = 19.41 deg (cosine law 45.00 deg)
fraction within 30 deg = 0.8404 (cosine law 0.2500)
same fraction from trajectories = 0.8404
mean energy, all angles = 0.5723 eV = 55.2 kJ/mol
mean energy of thermal gas flux without a barrier 2kT = 0.1723 eV
mean normal energy = 0.4862 eV, mean parallel energy = 0.0862 eV
H2 mass = 2.016 u, minimum normal speed = 6.19 km/s
angle(deg)  j/j(0)  cos  cos^n  mean energy(eV)
  0  1.000e+00  1.0000  1.000e+00  0.5014
 10  8.743e-01  0.9848  8.761e-01  0.5135
 20  5.635e-01  0.9397  5.843e-01  0.5529
 30  2.349e-01  0.8660  2.887e-01  0.6315
 45  1.243e-02  0.7071  5.010e-02  0.8946
 60  1.554e-06  0.5000  2.510e-03  1.6906
inputs: spread W = 0.15 eV, barrier-top quantum = 0.1 eV
inputs: vibration quantum = 0.5 eV, lowering = 0.3 eV
input: Cu mass = 63.55 u
effective barrier with spread E0-W^2/(2kT) = 0.2694 eV
mean normal energy with spread = 0.3562 eV
model: half angle(deg), j(30)/j(0), j(60)/j(0), total flux/sharp
sharp barrier: 21.80, 0.2349, 1.55e-06, 1.000
barrier spread: 25.27, 0.3622, 4.48e-03, 2.130
excited vibration: 22.16, 0.2515, 1.46e-03, 1.098
tunnelling: 22.03, 0.2435, 3.99e-06, 1.058
moving Cu atoms: 22.09, 0.2467, 6.56e-06, 1.016
checks complete
```
